# Level probabilities of two independent traps with equal current steps, part 2

Two oxide traps, A and B, switch a transistor current between three levels. Each filled trap lowers the current by the same step, so the two states with one filled trap share the middle level. The question is what the level probabilities reveal about the traps, and when independence can be tested.

The electron numbers \(n_A\) and \(n_B\) are 0 or 1, with means (occupations) \(p\) and \(q\) and covariance \(c\). \(P_N\) is the probability that \(N\) traps are filled, and \(m=P_1+2P_2\). In general,

\[
D=P_1^2-4P_0P_2=m^2-4P_2=(p-q)^2-4c .
\]

Independent traps have \(c=0\) and obey the inequality \(P_1^2\ge4P_0P_2\), or \(R=P_1^2/(4P_0P_2)\ge1\). Their joint states have probabilities

\[
\begin{aligned}
w_0&=(1-p)(1-q), & w_A&=p(1-q),\\
w_B&=q(1-p), & w_{AB}&=pq .
\end{aligned}
\]

The mean capture and emission times are \(\tau_c\) and \(\tau_e\). In equilibrium with the channel,

\[
p=\frac1{1+e^{E_A/kT}},\qquad x=e^{-E_A/kT},
\]

where \(E_A\) is the effective trap level measured from the Fermi level and \(x=p/(1-p)\) the odds. For B the corresponding quantities are \(q\), \(E_B\) and \(y\). With \(\Delta=E_A-E_B\), independent traps have \(R=\cosh^2\frac{\Delta}{2kT}\).

Section 9 showed that two traps responding identically to a slow shared quantity \(\xi\) have

\[
D=-4\left[\overline{p(\xi)^2}-\overline{p(\xi)}^{\,2}\right]\le0 ,
\]

where the overline averages over \(\xi\).

In the example, trap A has \(\tau_c=20\) ms, \(\tau_e=10\) ms and \(p=1/3\); trap B has \(\tau_c=5\) ms, \(\tau_e=15\) ms and \(q=3/4\). Then \(P_0=1/6\), \(P_1=7/12\), \(P_2=1/4\), \(D=0.1736\), \(R=2.04\) and \(\Delta=0.0463\) eV. The equal-occupation pair of Section 4 has capture times 20 and 10 ms and emission times 10 and 5 ms; both occupations are 1/3.

The temperature is 300 K, with \(kT=0.02585\) eV. The pair \(kT\) always means this energy; alone, \(k\) is a wave number in Section 14 and \(T\) the record length in Section 15.

## 13. Interaction between the traps

Let the doubly filled state cost an extra energy \(U\), positive for repulsion. Relative to both traps empty, the equilibrium weights are \(1\), \(x\), \(y\) and \(xye^{-U/kT}\), where \(x\) and \(y\) now describe each trap while the other is empty. Their sum is \(Z\), and

\[
R=\frac{(x+y)^2/Z^2}{4xye^{-U/kT}/Z^2}
=e^{U/kT}\cosh^2\frac{\Delta}{2kT}.
\]

Repulsion raises the ratio. It also raises \(D=[(x+y)^2-4xye^{-U/kT}]/Z^2\) above its value at \(U=0\), because the numerator grows and \(Z\) shrinks. Repelling traps therefore satisfy the inequality while being correlated.

The bound is reached when \(R=1\), at

\[
U^*=-2kT\ln\cosh\frac{\Delta}{2kT}.
\]

For the example \(U^*=-0.0185\) eV. A weaker attraction would go unnoticed by the inequality; a stronger one violates it.

## 14. The size of the Coulomb repulsion

Place both traps at depth \(d=1\) nm in an oxide of thickness \(t=3\) nm, a lateral distance \(r=15\) nm apart. Let \(z=0\) be the silicon surface and \(z=t\) the metal gate. In atomic units, the potential energy of an electron in the oxide due to the electron in the other trap is

\[
\phi(r,z)=\frac1{\epsilon_{\rm ox}}\int_0^\infty dk\,J_0(kr)\,G(k,z),
\]
\[
G=e^{-k|z-d|}+Ae^{-kz}+Be^{-k(t-z)} .
\]

The first term is the direct repulsion, since \(\int_0^\infty J_0(kr)e^{-k|z-d|}dk=[r^2+(z-d)^2]^{-1/2}\). The other two solve Laplace's equation in the oxide and describe the response of its boundaries. At the metal \(G\) vanishes:

\[
B=-e^{-k(t-d)}-Ae^{-kt}.
\]

In the silicon the potential decays as \(e^{kz}\) for \(z<0\). The inversion layer is treated as a thin sheet at \(z=0\), whose electron density changes by \(-(dn/d\mu)\phi\). Gauss's law then gives

\[
\epsilon_{\rm ox}\partial_z\phi\big|_{0^+}-\epsilon_{\rm si}\partial_z\phi\big|_{0^-}=s\phi(0),\qquad s=4\pi\frac{dn}{d\mu}.
\]

Inserting the exponentials,

\[
\epsilon_{\rm ox}k(e^{-kd}-A+Be^{-kt})
=(\epsilon_{\rm si}k+s)(e^{-kd}+A+Be^{-kt}).
\]

Collecting \(A\) on one side gives

\[
A=\beta(e^{-kd}+Be^{-kt}),\qquad
\beta=\frac{\epsilon_{\rm ox}k-\epsilon_{\rm si}k-s}{\epsilon_{\rm ox}k+\epsilon_{\rm si}k+s}.
\]

Eliminating \(B\) with the gate condition,

\[
A=\frac{\beta\,[e^{-kd}-e^{-k(2t-d)}]}{1+\beta e^{-2kt}} .
\]

The repulsion is \(\phi\) at \(z=d\):

\[
U=\frac1{\epsilon_{\rm ox}}\left\{\frac1r+\int_0^\infty dk\,J_0(kr)\left[Ae^{-kd}+Be^{-k(t-d)}\right]\right\}.
\]

For one subband with \(g\) valleys, mass \(m_*\) and two spins, the density of states is \(\nu=gm_*/\pi\). Integrating the Fermi function gives \(n=\nu kT\ln(1+e^{\mu/kT})\), with \(\mu\) measured from the subband edge. Hence

\[
\frac{dn}{d\mu}=\frac{\nu}{1+e^{-\mu/kT}}=\nu\left(1-e^{-n/\nu kT}\right),
\]

where the last step uses \(1+e^{\mu/kT}=e^{n/\nu kT}\). Taking \(g=2\), \(m_*=0.19\) and \(n=5\times10^{12}\) cm\(^{-2}\) gives \(s=20\) nm\(^{-1}\). Higher subbands, which also hold electrons at 300 K, are neglected here. Including them would change \(s\), and with it the screened repulsion found below.

With relative permittivities 3.9 and 11.7, the repulsion is \(1.1\times10^{-3}\) eV without channel electrons and \(1.0\times10^{-5}\) eV with the screening sheet. At fixed \(x\) and \(y\), \(D\) rises by 0.011 in the first case and by 0.0001 in the second. The sheet model places all channel electrons at the surface and lets them respond linearly. Directly below a filled trap this fails: the linear response would remove 0.07 electrons per nm\(^2\), but only 0.05 are present. Using the full formula for \(n\) around one trap raises the potential at the other by about 15 percent. Moving the sheet into the silicon changes the repulsion by less than 5 percent at a depth of 1 nm, but raises it by about 60 percent at 2 nm. The second figure is therefore an order-of-magnitude estimate for strong inversion and not a bound. It also holds only for the chosen distance of 15 nm: the same screened model gives \(1.8\times10^{-3}\) eV at 5 nm and \(1.5\times10^{-2}\) eV at 3 nm, where the repulsion is no longer small compared with \(kT\).

## 15. The scatter of a finite record

Let hats denote fractions and averages taken from a record of length \(T\). Since \(\hat D=\hat m^2-4\hat P_2\), its error to first order is

\[
\delta D=2m\,\delta m-4\,\delta P_2 .
\]

This is the error of the time average of \(f=2m(n_A+n_B)-4n_An_B\). Put \(a=n_A-p\) and \(b=n_B-q\). Then \(n_An_B=ab+qa+pb+pq\), and with \(m=p+q\)

\[
\begin{aligned}
f-\langle f\rangle&=(2m-4q)a+(2m-4p)b-4ab\\
&=2(p-q)(a-b)-4ab .
\end{aligned}
\]

A single trap relaxes according to \(d\langle n\rangle/dt=(1-\langle n\rangle)/\tau_c-\langle n\rangle/\tau_e\), so a deviation from its mean decays at the rate \(1/\tau=1/\tau_c+1/\tau_e\). With \(v_A=p(1-p)\) and \(v_B=q(1-q)\), the correlations are \(v_Ae^{-t/\tau_A}\) and \(v_Be^{-t/\tau_B}\). For independent traps the correlation of \(ab\) is the product of these. All cross terms contain a factor \(\langle a\rangle\) or \(\langle b\rangle\) and vanish. The correlation of \(f\) is therefore

\[
C(t)=4(p-q)^2\left(v_Ae^{-t/\tau_A}+v_Be^{-t/\tau_B}\right)+16v_Av_Be^{-t/\tau_{AB}},
\]

where \(1/\tau_{AB}=1/\tau_A+1/\tau_B\). The variance of a time average is \((2/T)\int_0^T(1-t/T)C(t)\,dt\). For \(T\) much longer than the relaxation times this becomes

\[
\operatorname{Var}\hat D\simeq\frac2T\left[4(p-q)^2(v_A\tau_A+v_B\tau_B)+16v_Av_B\tau_{AB}\right].
\]

In the example \(\tau_A=6.67\) ms, \(\tau_B=3.75\) ms and \(\tau_{AB}=2.40\) ms, with \(v_A=0.222\) and \(v_B=0.188\). The two terms in the bracket are 1.52 ms and 1.60 ms. For \(T=10\) s the standard deviation is

\[
\sqrt{\frac{2\times3.12}{10000}}=0.025 .
\]

One thousand simulated records, sampled every 0.5 ms, gave 0.0249. The value \(D=0.174\) thus lies seven standard deviations above zero. Since \(|p-q|=\sqrt D\), the error of the recovered difference is \(0.025/(2\times0.417)=0.03\).

Equal occupations behave differently. The first term vanishes but the second remains. For the pair of Section 4, with both occupations 1/3, the formula gives 0.0187 and the simulation 0.0185. The estimate scatters around a true value of zero, and about half of the records have \(\hat D<0\): the simulation gave 47 percent, with a sampling error of about 2 percentage points for 1000 records. A small negative value from a finite record is therefore no evidence against independence; it must be compared with the scatter. A positive fluctuation of one standard deviation would be read as an occupation difference of \(\sqrt{0.0187}=0.14\). This false difference shrinks only as \(T^{-1/4}\).

## 16. Unequal steps and amplifier noise

Let the steps be 20 nA for A and 22 nA for B, with Gaussian noise of 4 nA rms. The current drops are 0, 20, 22 and 42 nA. The levels are read with thresholds at 10.5 and 31.5 nA. Let \(Q(u)\) be the probability that a normal variable exceeds its mean by more than \(u\) standard deviations. The distances from drops to thresholds are 9.5, 10.5 and 11.5 nA, for which \(Q(2.375)=0.0088\), \(Q(2.625)=0.0043\) and \(Q(2.875)=0.0020\). Errors across both thresholds are negligible. The outer levels change by

\[
\begin{aligned}
\delta P_0&=w_AQ(2.375)+w_BQ(2.875)-P_0Q(2.625)=0.0010,\\
\delta P_2&=w_AQ(2.875)+w_BQ(2.375)-P_2Q(2.625)=0.0035,
\end{aligned}
\]

with \(w_A=1/12\) and \(w_B=1/2\). Because \(\delta P_1=-\delta P_0-\delta P_2\), the first-order change of \(D\) is

\[
\delta D=-(2P_1+4P_2)\,\delta P_0-(2P_1+4P_0)\,\delta P_2 .
\]

Both outer levels gain, so \(D\) falls. The full calculation gives a shift of \(-0.0086\), or 5 percent of \(D\). Noise alone causes most of it: with two equal steps of 21 nA the shift would already be \(-0.0066\). The unequal steps add the rest, mainly because the state with only B filled, the most probable one, moves closer to the upper threshold. Its misreadings there rise by more than they fall at the lower threshold, because the Gaussian tail is convex. The direction is not what matters: with the two steps exchanged, this state moves toward the lower threshold and the shift is \(-0.0095\). Unlike the scatter, this error does not shrink with a longer record.

## 17. Slow drift of both levels

Let both trap levels shift together by a slow Gaussian amount of rms size \(\sigma=0.005\) eV. Differentiating the Fermi function gives \(dp/dE_A=-p(1-p)/kT\), and likewise for \(q\). To leading order in the drift, the covariance is

\[
c\simeq v_Av_B\left(\frac{\sigma}{kT}\right)^2=0.00156 .
\]

The full average over the drift gives 0.00154. The term \(-4c\) lowers \(D\) by 0.0062, yet the total shift is \(-0.0087\). The remainder comes from the curvature of the Fermi function: averaging moves both mean occupations toward one half, which brings them closer together.

If two traps like A share this drift, Section 9 predicts a violation, and the calculated value is \(D=-0.0073\). For such a pair \(\tau_{AB}=3.33\) ms, and the scatter formula gives 0.023 for a 10 s record. About 100 s would be needed for the switching scatter alone to fall to the size of the violation, and the record must also be long enough to sample the drift.

## 18. The model beside a real transistor

The example is set in the regime of a small silicon n-channel transistor with an SiO2 gate oxide. All its parameters are rough choices. Millisecond switching times lie well inside the observed range, which covers many decades and depends strongly on gate bias. An oxide of 3 nm is thicker than in the most advanced logic devices. Equal steps are a strong assumption for a real device. The channel current is uneven, and a trap above a narrow current path has a larger effect than one elsewhere, so the steps of two traps can easily differ by far more than the 10 percent taken here. At 10 percent, together with the assumed noise, \(D\) moves by 5 percent, and most of that is due to the noise. When the difference is several times the rms noise, a histogram of the current shows four separate levels. The two middle states can then be measured separately, and independence can be examined through \(w_0w_{AB}=w_Aw_B\), which is a sharper condition than the inequality.

For three levels, a negative \(\hat D\) speaks against independent traps with fixed rates when it exceeds both the scatter and the misreading error, and when the steps are known to be equal. It does not by itself distinguish attraction from a shared drift. The main computed values appear in the numerical output below; most others follow from them or from the stated parameters by short arithmetic. The corrections quoted for the screening sheet in Section 14 require solving the sheet model again with the changes named there.

## Computed values

```
temperature = 300 K, kT = 0.02585 eV
trap A: capture 20 ms, emission 10 ms
trap B: capture 5 ms, emission 15 ms
occupations p = 0.33333, q = 0.75000
P0 = 0.16667, P1 = 0.58333, P2 = 0.25000
P1^2 = 0.34028, 4 P0 P2 = 0.16667
D = 0.17361, (p-q)^2 = 0.17361
mean number filled m = 1.08333, sqrt(D) = 0.41667
recovered occupations = 0.33333, 0.75000
ratio P1^2/(4 P0 P2) = 2.04167
effective levels from Fermi level: A 0.01792, B -0.02840 eV
level difference Delta = 0.04632 eV
attraction needed to break the bound U* = -0.01845 eV
equal-occupation pair: capture 20, 10 ms
equal-occupation pair: emission 10, 5 ms
equal-occupation pair: |D| below 1e-12: True
oxide 3.0 nm, depth 1.0 nm, separation 15.0 nm
relative permittivities: oxide 3.9, silicon 11.7
inversion density = 5.0e+12 cm^-2
subband mass = 0.19 electron masses, valleys = 2
sheet screening strength = 20.23 nm^-1
repulsion without channel electrons = 1.145e-03 eV
repulsion with screening channel = 1.043e-05 eV
largest quadrature shift = 2.6e-13 eV
D shift, no channel electrons = +1.12e-02
D shift, screening channel = +1.02e-04
record length = 10 s, sampling step = 0.5 ms
simulated records per pair = 1000
scatter of D: formula 0.0250, simulated 0.0249
equal pair scatter: formula 0.0187, sim. 0.0185
equal pair: fraction of records with D < 0 = 0.472
steps A 20 nA, B 22 nA, rms noise 4 nA
reading thresholds = 10.5, 31.5 nA
D as read = 0.16504, shift = -0.00857
common rms level drift = 0.005 eV
drift covariance: full 0.001541, small-drift 0.001559
D with drift = 0.16488, shift = -0.00873
two traps like A with the same drift: D = -0.00731
```
